# Decay of the Indium Tail Behind a Segregating Quantum Well: a numerical check

```python
"""
Result under test: if each surface indium atom moves up into the next layer
with constant probability R, the composition tail after the supply stops has
e-folding length  decay_length = d / ln(1/R),  with d the layer thickness.
The full buried profile for a supply x0 during N layers is
  x_n = x0 (1 - R^n)             for n <= N,
  x_n = x0 (1 - R^N) R^(n - N)   for n >= N.
Amounts are in monolayers (ML), lengths in nm, energies in eV.
"""
import numpy as np
from scipy.constants import k as boltzmann, e as charge
from scipy.optimize import brentq

R = 0.80                  # segregation probability per layer
d = 0.283                 # layer thickness, nm
x0 = 0.10                 # supplied indium fraction
N = 20                    # layers grown with indium
temperature = 770.0       # K
layer_time = 1.0          # s per layer
kB = boltzmann / charge   # eV/K


def decay_length(prob, thickness=d):
    return thickness / np.log(1.0 / prob)


def closed_profile(n):
    return np.where(n <= N, x0 * (1 - R**n), x0 * (1 - R**N) * R**(n - N))


def layer_balance(supply, prob, loss=0.0):
    """Buried and floating indium, one layer at a time."""
    floating, buried, carried = 0.0, [], []
    for incoming in supply:
        available = floating + incoming
        buried.append((1 - prob) * available)
        floating = prob * available * (1 - loss)
        carried.append(floating)
    return np.array(buried), np.array(carried)


lam = decay_length(R)

# Layer balance against the closed profile, and conservation of indium
layers = np.arange(1, 201)
supply = np.where(layers <= N, x0, 0.0)
buried, carried = layer_balance(supply, R)
assert np.allclose(buried, closed_profile(layers), rtol=1e-10, atol=1e-15)
assert abs(buried.sum() - N * x0) < 1e-12

# Depth at which the iterated tail has fallen to 1/e of its value in layer N
tail = buried[N - 1:N + 30]
tail_depth = d * np.arange(len(tail))
depth_1e = np.interp(1.0, -np.log(tail / tail[0]), tail_depth)
assert abs(depth_1e - lam) < 1e-9
assert round(depth_1e, 2) == 1.27

# Random trials for individual atoms: no profile formula enters the counts
rng = np.random.default_rng(12345)
atoms_per_layer = 400000
riders, counts = 0, []
for n in range(1, 61):
    present = riders + (atoms_per_layer if n <= N else 0)
    riders = int(np.count_nonzero(rng.random(present) < R))
    counts.append(present - riders)
counts = np.array(counts)
expected = atoms_per_layer * closed_profile(np.arange(1, 61)) / x0
worst_sigma = np.max(np.abs(counts - expected) / np.sqrt(expected))
assert worst_sigma < 5.0          # five standard deviations of the counts
fit_layers = np.arange(N, N + 25)
fit_counts = counts[fit_layers - 1]
slope = np.polyfit(fit_layers * d, np.log(fit_counts), 1,
                   w=np.sqrt(fit_counts))[0]
lam_random = -1.0 / slope
assert abs(lam_random - lam) < 0.006   # sampling error is about 0.001 nm

# Mean upward ride from the centroid shift, and the bracketing lengths
ride = d * ((layers * buried).sum() / buried.sum() - (N + 1) / 2)
assert abs(ride - d * R / (1 - R)) < 1e-9
derivative_length = d / (1 - R)
grid = np.linspace(0.01, 0.99, 99)
assert np.all(grid / (1 - grid) < 1 / np.log(1 / grid))
assert np.all(1 / np.log(1 / grid) < 1 / (1 - grid))

# Share of the indium that lies beyond the intended well edge
outside = buried[N:].sum() / buried.sum()
assert abs(outside - R * (1 - R**N) / (N * (1 - R))) < 1e-12


# Neglected effect: limited surface sites, two-layer exchange equilibrium
def exchange_profile(supply_list, ratio):
    """Equilibrium: surface*(1-below) = ratio*below*(1-surface)."""
    surface, below_list = 0.0, []
    for incoming in supply_list:
        total = surface + incoming

        def imbalance(below):
            top = total - below
            return ratio * below * (1 - top) - top * (1 - below)
        below = brentq(imbalance, 0.0, total, xtol=1e-16)
        surface = total - below
        below_list.append(below)
    return np.array(below_list)


exchange_ratio = R / (1 - R)
short_supply = supply[:N + 40]
dilute = exchange_profile(short_supply * 1e-5, exchange_ratio)
assert abs(dilute[N + 1] / dilute[N] - R) < 1e-5
crowded = exchange_profile(short_supply, exchange_ratio)
local = d / np.log(crowded[N:-1] / crowded[N + 1:])
assert np.all(np.diff(local[:30]) > 0) and local[0] < lam
assert abs(local[30] / lam - 1) < 0.01

# Neglected effect: temperature error, in the same exchange model
# (the trend holds only while exchange reaches equilibrium)
exchange_energy = kB * temperature * np.log(exchange_ratio)


def prob_at(temp):
    ratio = np.exp(exchange_energy / (kB * temp))
    return ratio / (1 + ratio)


lam_cold = decay_length(prob_at(temperature - 20))
lam_hot = decay_length(prob_at(temperature + 20))
assert lam_hot < lam < lam_cold

# Neglected effect: desorption with rough barrier and attempt rate
desorb_barrier, attempt_rate = 2.5, 1e13          # eV, 1/s
desorb_rate = attempt_rate * np.exp(-desorb_barrier / (kB * temperature))
loss = 1 - np.exp(-desorb_rate * layer_time)
leaky, _ = layer_balance(supply, R, loss)
lam_leaky = d / np.log(leaky[N] / leaky[N + 1])
assert 0 < 1 - lam_leaky / lam < 0.01

# Neglected effect: strain thickening of the first tail layer, rough inputs
misfit, elastic_ratio = 0.07, 0.45                # InAs on GaAs, C12/C11
thickening = buried[N] * misfit * (1 + 2 * elastic_ratio)

# Neglected effect: bulk interdiffusion, rough diffusivity carried to T
D_ref, T_ref, D_barrier = 1e-16, 1120.0, 3.5      # cm2/s, K, eV
D_growth = D_ref * np.exp(-D_barrier / kB * (1 / temperature - 1 / T_ref))
growth_time = 60 * layer_time
spread = np.sqrt(2 * D_growth * 1e14 * growth_time)   # nm
assert spread < 0.01 * lam

print(f"segregation probability R: {R:.2f}")
print(f"layer thickness d: {d:.3f} nm")
print(f"supplied indium fraction x0: {x0:.2f}")
print(f"layers with indium N: {N}")
print(f"intended well width: {N * d:.2f} nm")
print(f"growth temperature: {temperature:.0f} K")
print(f"time per layer: {layer_time:.1f} s")
print(f"ln(1/R): {np.log(1 / R):.4f}")
print(f"e-folding length in layers: {lam / d:.3f}")
print(f"e-folding length, formula: {lam:.4f} nm")
print(f"1/e depth, iterated balance: {depth_1e:.4f} nm")
print(f"e-folding length, random atoms: {lam_random:.4f} nm")
print(f"largest count deviation: {worst_sigma:.2f} std. deviations")
print(f"length for R = 0.795: {decay_length(0.795):.3f} nm")
print(f"length for R = 0.805: {decay_length(0.805):.3f} nm")
print(f"mean upward ride: {ride:.3f} nm")
print(f"derivative approximation d/(1-R): {derivative_length:.3f} nm")
for n in (1, 2, 5, 10, 20, 21, 22, 23, 24, 25, 30):
    print(f"indium fraction in layer {n}: {buried[n - 1]:.5f}")
print(f"indium carried beyond the well: {carried[N - 1]:.4f} ML")
print(f"indium beyond well edge: {100 * outside:.1f} %")
print(f"site-limited length, first two layers past well: {local[0]:.3f} nm")
print(f"site-limited length, 10 layers later: {local[10]:.3f} nm")
print(f"site-limited length, 30 layers later: {local[30]:.3f} nm")
print(f"matched exchange energy: {exchange_energy:.4f} eV")
print(f"equilibrium length if 20 K colder: {lam_cold:.3f} nm")
print(f"equilibrium length if 20 K hotter: {lam_hot:.3f} nm")
print(f"rough desorption barrier: {desorb_barrier:.1f} eV")
print(f"rough attempt rate: {attempt_rate:.0e} 1/s")
print(f"desorbed share per layer: {loss:.1e}")
print(f"length change by desorption: {100 * (lam_leaky / lam - 1):.2f} %")
print(f"rough misfit InAs on GaAs: {misfit:.2f}")
print(f"rough elastic ratio C12/C11: {elastic_ratio:.2f}")
print(f"thickening of first tail layer: {100 * thickening:.2f} %")
print(f"rough diffusivity at {T_ref:.0f} K: {D_ref:.0e} cm2/s")
print(f"rough diffusion barrier: {D_barrier:.1f} eV")
print(f"diffusivity at growth temperature: {D_growth:.1e} cm2/s")
print(f"diffusion spread in {growth_time:.0f} s: {spread:.1e} nm")
print("every check passed")
```

Output:

```
segregation probability R: 0.80
layer thickness d: 0.283 nm
supplied indium fraction x0: 0.10
layers with indium N: 20
intended well width: 5.66 nm
growth temperature: 770 K
time per layer: 1.0 s
ln(1/R): 0.2231
e-folding length in layers: 4.481
e-folding length, formula: 1.2682 nm
1/e depth, iterated balance: 1.2682 nm
e-folding length, random atoms: 1.2703 nm
largest count deviation: 2.71 std. deviations
length for R = 0.795: 1.234 nm
length for R = 0.805: 1.305 nm
mean upward ride: 1.132 nm
derivative approximation d/(1-R): 1.415 nm
indium fraction in layer 1: 0.02000
indium fraction in layer 2: 0.03600
indium fraction in layer 5: 0.06723
indium fraction in layer 10: 0.08926
indium fraction in layer 20: 0.09885
indium fraction in layer 21: 0.07908
indium fraction in layer 22: 0.06326
indium fraction in layer 23: 0.05061
indium fraction in layer 24: 0.04049
indium fraction in layer 25: 0.03239
indium fraction in layer 30: 0.01061
indium carried beyond the well: 0.3954 ML
indium beyond well edge: 19.8 %
site-limited length, first two layers past well: 0.938 nm
site-limited length, 10 layers later: 1.234 nm
site-limited length, 30 layers later: 1.268 nm
matched exchange energy: 0.0920 eV
equilibrium length if 20 K colder: 1.311 nm
equilibrium length if 20 K hotter: 1.229 nm
rough desorption barrier: 2.5 eV
rough attempt rate: 1e+13 1/s
desorbed share per layer: 4.3e-04
length change by desorption: -0.19 %
rough misfit InAs on GaAs: 0.07
rough elastic ratio C12/C11: 0.45
thickening of first tail layer: 1.05 %
rough diffusivity at 1120 K: 1e-16 cm2/s
rough diffusion barrier: 3.5 eV
diffusivity at growth temperature: 6.9e-24 cm2/s
diffusion spread in 60 s: 2.9e-04 nm
every check passed
```
